# The symmetric rank-one update: exact recovery of quadratic Hessians and breakdown: a program that tests the result

```python
# Symmetric rank-one (SR1) update: B+ = B + r r^T/d, r = y - B s, d = r.s,
# s = step (bohr), y = gradient change (hartree/bohr), B = Hessian model.
# Tested: uniqueness / non-existence at d=0; inverse form; on V = q.A.q/2 + b.q
# n independent steps of any length with d != 0 give B = A; error E = A - B
# loses one rank per update; d_k = ratio of leading minors of S^T E0 S; no
# breakdown for semidefinite E0; blow-up |dB| = |r|/(|s||cos|); skip rule
# (update only if |d| > eta |r||s|); rounding, noise, anharmonic error.
import numpy as np, sympy as sp
from sympy import Rational as R, Matrix as M
from scipy.constants import physical_constants as pc
rng = np.random.default_rng(7)
def grad_of(V, q):
    g = M([sp.diff(V, a) for a in q])
    return lambda x: g.subs(dict(zip(q, x)))
def quad_grad(A, b):
    q = M(sp.symbols('x0:%d' % A.rows))
    return grad_of((q.T*A*q)[0]/2 + b.dot(q), q)
def sr1(B, s, y, eta=R(1, 10**8)):
    r = y - B*s; d = r.dot(s)
    if d**2 <= eta**2*r.dot(r)*s.dot(s): return B, r, d, False
    return B + r*r.T/d, r, d, True
def rint(a, b): return M(rng.integers(-9, 10, (a, b)).tolist())
def rsym(n):
    X = rint(n, n); return X + X.T
def fl(X): return np.array(X.tolist(), dtype=float)
def fv(v): return ' '.join('%+.6f' % float(a) for a in v)
def run(B, grad, steps):
    x = sp.zeros(B.rows, 1); out = []
    for s in steps:
        B, r, d, ok = sr1(B, s, grad(x+s) - grad(x)); x = x + s
        out.append((B, r, d, ok))
    return out
def rank_one_ideal(s, r):
    m = sp.symbols('m0:6')
    X = M([[m[0], m[1], m[2]], [m[1], m[3], m[4]], [m[2], m[4], m[5]]])
    prs = [(0, 1), (0, 2), (1, 2)]
    eqs = list(X*s - r) + [sp.expand(X[i, k]*X[j, l] - X[i, l]*X[j, k])
                           for i, j in prs for k, l in prs]
    return X, m, sp.groebner(eqs, *m, order='grevlex').exprs

# general exact tests, indefinite A
n = 5
A, B0, S = rsym(n), rsym(n), rint(n, n)*sp.diag(1, R(1, 7), 30, R(1, 100), 3)
ev = np.linalg.eigvalsh(fl(A)); assert ev[0] < 0 < ev[-1] and S.det() != 0
grad = quad_grad(A, rint(n, 1)); E0 = A - B0; G = S.T*E0*S
cols = [S[:, k] for k in range(n)]; out = run(B0, grad, cols); prev = 1; Bp = B0
for k, (B, r, d, ok) in enumerate(out):
    Sk, Gk = S[:, :k+1], G[:k+1, :k+1]
    assert ok and B*Sk == A*Sk and (A-B).rank() == E0.rank()-k-1
    assert d == Gk.det()/prev and A-B == E0 - E0*Sk*Gk.inv()*Sk.T*E0
    H = Bp.inv(); y = A*cols[k]; p = cols[k] - H*y
    assert B.inv() == H + p*p.T/p.dot(y) and p.dot(y) == -(d + r.dot(H*r))
    assert B.det() == Bp.det()*(1 + r.dot(H*r)/d)
    prev = Gk.det(); Bp = B
assert out[-1][0] == A
assert run(B0, grad, [cols[2], cols[0], cols[1]])[-1][0] == out[2][0]
dep = run(B0, grad, cols[:4] + [cols[0] - 2*cols[3]])[-1]
assert dep[1] == sp.zeros(n, 1) and dep[0] != A
u, v = rint(n, 1), rint(n, 1)
assert run(A - u*u.T + v*v.T, grad, cols[:2])[-1][0] == A
A4, B = rsym(4), rsym(4); g4 = quad_grad(A4, rint(4, 1)); x = rint(4, 1)
ev = np.linalg.eigvalsh(fl(A4)); assert ev[0] < 0 < ev[-1]
for k in range(5):
    s = -B.LUsolve(g4(x)); B, r, d, ok = sr1(B, s, g4(x+s) - g4(x)); x += s
    assert r == g4(x)
assert g4(x) == sp.zeros(4, 1) and B == A4
for t in range(8):   # semidefinite E0 of rank 3
    A4, W = rsym(4), rint(4, 3); E = W*W.T; B = A4 - E
    for k in range(4):
        s = rint(4, 1); Bn, r, d, ok = sr1(B, s, A4*s)
        assert d > 0 or r == sp.zeros(4, 1)
        for X in (A4 - Bn, Bn - B, E - (Bn - B)):
            assert np.linalg.eigvalsh(fl(X))[0] > -1e-9
        B = Bn
    assert B == A4

# worked example: model valence force field
kr, krr, krt, kt, b0 = R(1, 2), R(1, 25), R(1, 50), R(7, 50), R(3, 10)
q = sp.symbols('q1:4')
V = kr*(q[0]**2+q[1]**2)/2 + krr*q[0]*q[1] + krt*(q[0]+q[1])*q[2] + kt*q[2]**2/2
grad = grad_of(V, q); A = sp.hessian(V, q); B0 = b0*sp.eye(3); E0 = A - B0
print('kr krr krt kt b0 (hartree/bohr^2):', fv([kr, krr, krt, kt, b0]))
print('eigenvalues of A (hartree/bohr^2):', fv(np.linalg.eigvalsh(fl(A))))
print('eigenvalues of E0 (hartree/bohr^2):', fv(np.linalg.eigvalsh(fl(E0))))
x = M([R(1, 10), -R(1, 20), R(1, 5)]); B = B0; steps = []; res = []
print('q0 (bohr):', fv(x)); print('g0 (hartree/bohr):', fv(grad(x)))
for k in range(4):
    s = -B.LUsolve(grad(x)); B, r, d, ok = sr1(B, s, grad(x+s) - grad(x)); x += s
    steps.append(s); res.append(r); assert r == grad(x)
    print('s%d (bohr): %s' % (k, fv(s)))
    if k < 3:
        assert ok and (A-B).rank() == 2-k
        print('r%d (hartree/bohr): %s' % (k, fv(r)))
        print('d%d (hartree): %+.6e  cos: %+.4f  rank E%d: %d' % (
            k, float(d), float(d/(r.norm()*s.norm())), k+1, (A-B).rank()))
        print('B%d 11 12 13 22 23 33 (hartree/bohr^2):' % (k+1),
              fv([B[0, 0], B[0, 1], B[0, 2], B[1, 1], B[1, 2], B[2, 2]]))
        if k == 2: assert B == A
assert x == sp.zeros(3, 1)
print('q4 (bohr):', fv(x))
conv = pc['Hartree energy'][0]/pc['Bohr radius'][0]**2
print('1 hartree/bohr^2 = %.2f N/m' % conv)
print('recovered B11 B12 B13 B33 (N/m): %.1f %.1f %.1f %.1f' % tuple(
    conv*float(a) for a in (B[0, 0], B[0, 1], B[0, 2], B[2, 2])))
def bfgs(st):
    B = B0
    for s in st:
        y = grad(s); B = B - B*s*s.T*B/s.dot(B*s) + y*y.T/y.dot(s)
    return B
err = np.abs(fl(bfgs(steps[:3]) - A)).max(); assert err > 1e-4
print('BFGS, same 3 steps, max|B3-A| (hartree/bohr^2): %.5f' % err)
conj = []
for s in steps[:3]:
    for c in conj: s = s - c*c.dot(A*s)/c.dot(A*c)
    conj.append(s)
assert bfgs(conj) == A
X, m, gb = rank_one_ideal(steps[0], res[0])   # all symmetric rank<=1 solutions
sol = sp.solve(gb, m, dict=True)
assert len(sol) == 1 and X.subs(sol[0]) == res[0]*res[0].T/res[0].dot(steps[0])

# breakdown, skip, replay
sb = M([R(1, 20), R(1, 20), R(1, 10)]); _, rb, db, ok = sr1(B0, sb, grad(sb))
assert db == 0 and rb.norm() > 0 and not ok and rank_one_ideal(sb, rb)[2] == [1]
print('s* (bohr):', fv(sb)); print('r* (hartree/bohr):', fv(rb))
print('d* (hartree): %.1f ; skip threshold eta = 1e-8' % float(db))
for tau in (R(1, 100), R(1, 1000), -R(1, 1000), R(1, 10**5)):
    s = sb + M([0, 0, tau]); Bn, r, d, ok = sr1(B0, s, grad(s))
    c = float(d/(r.norm()*s.norm())); nrm = np.linalg.norm(fl(Bn - B0), 2)
    ev = np.linalg.eigvalsh(fl(Bn))
    assert abs(nrm*abs(c)*float(s.norm()/r.norm()) - 1) < 1e-10
    assert grad(s).dot(s) > 0 and (ev[0] < 0) == (tau > 0)
    print('tau %+.0e bohr: d %+.4e hartree, cos %+.4e' % (float(tau), float(d), c))
    print('  |dB| %.3f, eig B1 min %.3f max %.3f hartree/bohr^2' % (nrm, ev[0], ev[-1]))
sa, sc = M([R(1, 10), 0, 0]), M([0, R(1, 10), 0])
o = run(B0, grad, [sb, sa, sc]); Bs = o[-1][0]
assert [t[3] for t in o] == [False, True, True] and (A-Bs).rank() == 1
assert Bs*sb != A*sb and Bs*sa == A*sa
print('after skip, then sa =', fv(sa), 'sc =', fv(sc), 'bohr')
print('  d(sa) %.6f d(sc) %.6f hartree' % (float(o[1][2]), float(o[2][2])))
print('  B33 %.6f, |A-B| %.6f hartree/bohr^2' % (
    float(Bs[2, 2]), np.linalg.norm(fl(A-Bs), 2)))
Br, _, d, ok = sr1(Bs, sb, grad(sb)); assert ok and Br == A
print('  replay of s*: d %+.6e hartree, B33 %.6f' % (float(d), float(Br[2, 2])))

# skip bound with a coarse eta so that it can fail
Af, Bf = fl(A), fl(B0); Ef = Af - Bf; nE = np.linalg.norm(Ef, 2); eta = 0.1
acc, rej = [], []
for s in rng.normal(size=(3000, 3)):
    r = Ef@s; d = r@s; z = np.linalg.norm(np.outer(r, r)/d, 2)
    (acc if abs(d) > eta*np.linalg.norm(r)*np.linalg.norm(s) else rej).append(z)
assert max(acc) <= nE/eta < max(rej)
print('eta 0.1: |E0|/eta %.3f, max|dB| kept %.3f, skipped %.1f hartree/bohr^2'
      % (nE/eta, max(acc), max(rej)))

# rounding error left after three unskipped updates, random frames
eps = np.finfo(float).eps; print('machine epsilon %.3e' % eps)
for tau in (1e-5, 1e-9, 1e-13):
    s1 = np.array([.05, .05, .1+tau]); r = Ef@s1
    c = abs(r@s1)/np.linalg.norm(r)/np.linalg.norm(s1); errs = []
    for t in range(60):
        Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
        Aq = Q@Af@Q.T; Aq = (Aq + Aq.T)/2; B = Bf.copy()
        for s in (s1, fl(sa)[:, 0], fl(sc)[:, 0]):
            s = Q@s; r = Aq@s - B@s; B = B + np.outer(r, r)/(r@s)
        errs.append(np.linalg.norm(B - Aq, 2))
    med = np.median(errs); assert 1e-3 < med*c/eps < 1e2
    print('tau %.0e: |cos| %.2e, median|B3-A| %.1e hartree/bohr^2' % (tau, c, med))

# gradient noise and the sign of d
s = np.array([.05, .05, .1+1e-5]); r = Ef@s; d = r@s
e = rng.normal(size=(40000, 3)); e /= np.linalg.norm(e, axis=1)[:, None]
for sig in (1e-5, 1e-6):
    frac = np.mean(((r + sig*e)@s)*d < 0); a = abs(d)/(sig*np.linalg.norm(s))
    pred = max(0.0, (1 - a)/2); assert abs(frac - pred) < 0.015
    if a > 1: assert frac == 0
    print('noise %.0e hartree/bohr, tau 1e-5: |d|/(sig|s|) %.3f, flips %.3f, formula %.3f'
          % (sig, a, frac, pred))

# anharmonic surface: error linear in step length
c1, c2 = -R(1, 2), R(1, 5)
g3 = grad_of(V + c1*(q[0]**3 + q[1]**3) + c2*q[0]**2*q[2], q); es = []
print('cubic terms c1(q1^3+q2^3)+c2 q1^2 q3 (hartree/bohr^3):', fv([c1, c2]))
for h in (R(1, 1000), R(1, 10000)):
    B = run(B0, g3, [h*sp.eye(3)[:, k] for k in range(3)])[-1][0]
    es.append(np.linalg.norm(fl(B - A), 2))
    print('axis steps h %.0e bohr: |B3-A| %.4e hartree/bohr^2' % (float(h), es[-1]))
assert 9 < es[0]/es[1] < 11
print('error ratio %.3f' % (es[0]/es[1]))
print('all tests passed')
```

Output:

```
kr krr krt kt b0 (hartree/bohr^2): +0.500000 +0.040000 +0.020000 +0.140000 +0.300000
eigenvalues of A (hartree/bohr^2): +0.138010 +0.460000 +0.541990
eigenvalues of E0 (hartree/bohr^2): -0.161990 +0.160000 +0.241990
q0 (bohr): +0.100000 -0.050000 +0.200000
g0 (hartree/bohr): +0.052000 -0.017000 +0.029000
s0 (bohr): -0.173333 +0.056667 -0.096667
r0 (hartree/bohr): -0.034333 +0.002467 +0.013133
d0 (hartree): +4.821333e-03  cos: +0.6340  rank E1: 2
B1 11 12 13 22 23 33 (hartree/bohr^2): +0.544492 -0.017565 -0.093524 +0.301262 +0.006719 +0.335775
s1 (bohr): +0.059040 -0.004242 -0.022584
r1 (hartree/bohr): -0.005435 +0.002256 +0.011068
d1 (hartree): -5.803885e-04  cos: -0.7309  rank E2: 1
B2 11 12 13 22 23 33 (hartree/bohr^2): +0.493600 +0.003557 +0.010113 +0.292495 -0.036296 +0.124727
s2 (bohr): +0.013110 -0.019727 -0.095537
r2 (hartree/bohr): -0.001580 -0.008994 -0.002440
d2 (hartree): +3.898271e-04  cos: +0.4190  rank E3: 0
B3 11 12 13 22 23 33 (hartree/bohr^2): +0.500000 +0.040000 +0.020000 +0.500000 +0.020000 +0.140000
s3 (bohr): +0.001183 +0.017302 +0.014788
q4 (bohr): +0.000000 +0.000000 +0.000000
1 hartree/bohr^2 = 1556.89 N/m
recovered B11 B12 B13 B33 (N/m): 778.4 62.3 31.1 218.0
BFGS, same 3 steps, max|B3-A| (hartree/bohr^2): 0.14438
s* (bohr): +0.050000 +0.050000 +0.100000
r* (hartree/bohr): +0.014000 +0.014000 -0.014000
d* (hartree): 0.0 ; skip threshold eta = 1e-8
tau +1e-02 bohr: d -2.9600e-04 hartree, cos -8.9015e-02
  |dB| 2.185, eig B1 min -1.885 max 0.300 hartree/bohr^2
tau +1e-03 bohr: d -2.8160e-05 hartree, cos -9.3743e-03
  |dB| 21.080, eig B1 min -20.780 max 0.300 hartree/bohr^2
tau -1e-03 bohr: d +2.7840e-05 hartree, cos +9.4821e-03
  |dB| 20.920, eig B1 min 0.300 max 21.220 hartree/bohr^2
tau +1e-05 bohr: d -2.8002e-07 hartree, cos -9.4276e-05
  |dB| 2100.080, eig B1 min -2099.780 max 0.300 hartree/bohr^2
after skip, then sa = +0.100000 +0.000000 +0.000000 sc = +0.000000 +0.100000 +0.000000 bohr
  d(sa) 0.002000 d(sc) 0.001920 hartree
  B33 0.303333, |A-B| 0.163333 hartree/bohr^2
  replay of s*: d -1.633333e-03 hartree, B33 0.140000
eta 0.1: |E0|/eta 2.420, max|dB| kept 1.895, skipped 2178.0 hartree/bohr^2
machine epsilon 2.220e-16
tau 1e-05: |cos| 9.43e-05, median|B3-A| 1.2e-13 hartree/bohr^2
tau 1e-09: |cos| 9.43e-09, median|B3-A| 1.1e-09 hartree/bohr^2
tau 1e-13: |cos| 9.43e-13, median|B3-A| 1.3e-05 hartree/bohr^2
noise 1e-05 hartree/bohr, tau 1e-5: |d|/(sig|s|) 0.229, flips 0.385, formula 0.386
noise 1e-06 hartree/bohr, tau 1e-5: |d|/(sig|s|) 2.286, flips 0.000, formula 0.000
cubic terms c1(q1^3+q2^3)+c2 q1^2 q3 (hartree/bohr^3): -0.500000 +0.200000
axis steps h 1e-03 bohr: |B3-A| 1.6002e-03 hartree/bohr^2
axis steps h 1e-04 bohr: |B3-A| 1.6000e-04 hartree/bohr^2
error ratio 10.001
all tests passed
```
